# Dark rings in photoionisation microscopy: resonance, direct channels and core mixing: a program that tests the result

```python
"""
Photoionisation microscopy of hydrogen in a static field, m = 0.
Result under test: in a parabolic channel u_k(xi) g(eta), xi=r+z, eta=r-z,
the k zeros of u_k reach the detector as k dark rings; on a resonance with
n1=k this channel dominates, and a core -V0*exp(-r) mixes channels,
which moves the dark rings away from the zeros of u_k and, when strong,
replaces the pattern of channel k.
The zeros/maxima brightness is taken at the hydrogen positions for every core,
so it rises when the rings move, even if they stay dark.
Hartree atomic units: H = p^2/2 - 1/r + F z - V0 exp(-r).
beta_k: part of the nuclear charge used by the xi motion in channel k.
Source of the outgoing wave: z times the hydrogen 1s function.
"""
import numpy as np
from numpy.polynomial.laguerre import lagvander
from scipy import constants as const
from scipy.linalg import eigh, eigvals, eigvalsh, eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln

F = 1.5e-4
N1, N2 = 5, 0
N = N1 + N2 + 1
THETA = 0.35                      # complex rotation angle
CORES = [0.0, 0.05, 0.2, 0.4, 0.8]
A0 = const.physical_constants["Bohr radius"][0]
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
FIELD_SI = const.physical_constants["atomic unit of electric field"][0]
DIST_M = 10e-6
DIST = DIST_M / A0

# Gauss-Laguerre nodes; weights for integrands that include exp(-x)
NQ = 120
x = eigvalsh_tridiagonal(2.0 * np.arange(NQ) + 1, np.arange(1.0, NQ))
all_phi = lagvander(x, NQ - 1) * np.exp(-x / 2)[:, None]
W = 1 / np.sum(all_phi**2, axis=1)

# ---------- parabolic one-dimensional problems, Laguerre basis ----------
M, LAM = 60, 0.3
phi = all_phi[:, :M]
prev = np.hstack([np.zeros((NQ, 1)), phi[:, :-1]])
dphi = np.arange(M) * (phi - prev) / x[:, None] - phi / 2
KIN = LAM * dphi.T @ ((W * x)[:, None] * dphi)
X1 = phi.T @ ((W * x)[:, None] * phi) / LAM
X2 = phi.T @ ((W * x**2)[:, None] * phi) / LAM**2


def xi_matrix(E):
    return KIN - E / 2 * X1 + F / 4 * X2


def xi_functions(coef, xi):
    y = LAM * np.atleast_1d(xi)
    basis = lagvander(y, M - 1) * np.exp(-y / 2)[:, None]
    return np.sqrt(LAM) * basis @ coef


def charge_mismatch(E):
    beta = np.sort_complex(eigvals(xi_matrix(E)))[N1]
    rot = np.exp(1j * THETA)
    eta_mat = KIN / rot - E / 2 * X1 * rot - F / 4 * X2 * rot**2
    d = beta + eigvals(eta_mat) - 1
    return d[np.argmin(abs(d))]


def separated_resonance():
    k = N1 - N2
    guess = (-0.5 / N**2 + 1.5 * N * k * F
             - F**2 / 16 * N**4 * (17 * N**2 - 3 * k**2 + 19))
    e0, e1 = guess + 0j, guess * (1 - 0.002) - 1e-6j
    f0, f1 = charge_mismatch(e0), charge_mismatch(e1)
    for _ in range(30):
        if abs(e1 - e0) < 1e-13 or f1 == f0:
            break
        e0, e1, f0 = e1, e1 - f1 * (e1 - e0) / (f1 - f0), f1
        f1 = charge_mismatch(e1)
    return e1


# ---------- coupled channels with outgoing waves on a real eta grid -------
def outgoing(E, v0, only=None, nch=24, h=0.01, vmax=28.0):
    """Channel amplitudes at the detector, beta_k, and xi eigenvectors."""
    beta, coef = eigh(xi_matrix(E))
    beta, coef = beta[:nch], coef[:, :nch]
    xi = x / LAM
    u = phi @ coef
    ex = np.exp(-xi / 2)
    core0 = u.T @ ((W * ex)[:, None] * u)
    core1 = u.T @ ((W * ex * xi)[:, None] * u)
    src0 = u.T @ (W * ex) / np.sqrt(LAM)
    src2 = u.T @ (W * ex * xi**2) / np.sqrt(LAM)
    if only is not None:
        keep = np.arange(nch) == only
        src0, src2 = src0 * keep, src2 * keep
    ncore, last = round(8.0 / h), round(vmax / h)
    v = (np.arange(last + 1) + 0.5) * h
    one = np.eye(nch)
    P, q = np.zeros((nch, nch)), np.zeros(nch)
    for j in range(ncore):        # eliminate the region of core and source
        eta = v[j]**2
        e = np.exp(-eta / 2)
        mat = np.diag(E * eta / 2 + F * eta**2 / 4 + 1 - beta)
        mat = mat + v0 * e / 2 * (core1 + eta * core0)
        s = e * (src2 - eta**2 * src0) / (4 * np.sqrt(np.pi))
        B = 4 * v[j] * mat - (2 * j + 1) / h * one + j / h * P
        rhs = np.column_stack([-(j + 1) / h * one,
                               4 * v[j] * s - j / h * q])
        sol = np.linalg.solve(B, rhs)
        P, q = sol[:, :nch], sol[:, nch]

    def Q(w):
        return F * w**4 + 2 * E * w**2 + 4 * (1 - beta) + 1 / (4 * w**2)

    va, vb = v[last - 1], v[last]
    ratio = ((Q(va) / Q(vb))**0.25 * np.sqrt(va / vb)
             * np.exp(1j * h * np.sqrt(Q((va + vb) / 2))))
    product = ratio.copy()
    for j in range(last - 1, ncore - 1, -1):
        eta = v[j]**2
        diag = (4 * v[j] * (E * eta / 2 + F * eta**2 / 4 + 1 - beta)
                - (2 * j + 1) / h)
        ratio = -(j / h) / (diag + (j + 1) / h * ratio)
        product = product * ratio
    edge = np.linalg.solve(one - P * ratio[None, :], q)
    amp = edge * product * np.sqrt(vb) * Q(vb)**0.25
    # phase relative to channel N1 from the grid end to the detector
    t, wt = np.polynomial.legendre.leggauss(40)
    lo, hi = 1 / np.sqrt(2 * DIST), 1 / vb
    phase = np.zeros(nch)
    for ti, wi in zip(t, wt):
        w = lo + (hi - lo) * (ti + 1) / 2
        k = np.sqrt(Q(1 / w))
        phase += (wi * (hi - lo) / 2 * 4 * (beta[N1] - beta)
                  / (k + k[N1]) / w**2)
    return amp * np.exp(1j * phase), beta, coef


def image(amp, coef, xi):
    wave = xi_functions(coef, xi) @ amp
    return abs(wave)**2 / np.sum(abs(amp)**2)


def share(amp):
    return abs(amp[N1])**2 / np.sum(abs(amp)**2)


def count_minima(y):
    return int(np.sum((y[1:-1] < y[:-2]) & (y[1:-1] < y[2:])))


# ---------- independent road: rotated Hamiltonian, spherical basis --------
NL, NR, LR = 24, 38, 0.5
r = x / LR
turn = np.exp(1j * THETA)
dim = NL * NR
H0 = np.zeros((dim, dim), complex)
VC = np.zeros((dim, dim), complex)
source = np.zeros(dim, complex)
free_blocks, core_blocks = [], []
old = None
for l in range(NL):
    n = np.arange(NR)[:, None]
    al = 2.0 * l + 2
    norm = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + al + 1)))
    lag = eval_genlaguerre(n, al, x[None, :])
    lower = np.where(n > 0, eval_genlaguerre(np.maximum(n - 1, 0),
                                             al + 1, x[None, :]), 0.0)
    front = norm * x**l * np.exp(-x / 2)
    f = front * x * lag
    df = front * ((l + 1 - x / 2) * lag - x * lower)
    kin = LR**2 / 2 * ((df * W) @ df.T + l * (l + 1) * (f * W / x**2) @ f.T)
    coul = LR * (f * W / x) @ f.T
    b = slice(l * NR, (l + 1) * NR)
    H0[b, b] = kin / turn**2 - coul / turn
    VC[b, b] = -(f * (W * np.exp(-r * turn))) @ f.T
    if l < 2:
        free_blocks.append(kin - coul)
        core_blocks.append(-(f * (W * np.exp(-r))) @ f.T)
    if l == 1:
        us = np.sqrt(turn) * np.sqrt(4 / 3) * (r * turn)**2
        source[b] = f @ (W * us * np.exp(-r * turn)) / np.sqrt(LR)
    if l > 0:
        a = slice((l - 1) * NR, l * NR)
        cosine = l / np.sqrt((2 * l - 1) * (2 * l + 1))
        z = F * turn * cosine * (old * (W * r)) @ f.T
        H0[a, b], H0[b, a] = z, z.T
    old = f
UNIT = np.eye(dim)


def refine(H, vec, energy):
    for _ in range(6):
        vec = np.linalg.solve(H - energy * UNIT, vec)
        vec = vec / np.linalg.norm(vec)
        new = (vec @ H @ vec) / (vec @ vec)
        done = abs(new - energy) < 1e-11
        energy = new
        if done:
            break
    return energy, vec


def spherical_rate(E, v0):
    H = H0 + v0 * VC
    return -2 * (source @ np.linalg.solve(E * UNIT - H, source)).imag


def defect(l, v0):
    level = eigvalsh(free_blocks[l] + v0 * core_blocks[l])[N - 1 - l]
    return N - 1 / np.sqrt(-2 * level)


# ---------- hydrogen resonance by both roads ----------
e_sep = separated_resonance()
gamma = -2 * e_sep.imag
e_sph, vec = refine(H0, np.ones(dim, complex), e_sep)
assert gamma > 0
assert abs(e_sph - e_sep) < 0.02 * gamma, (e_sph, e_sep)
ER = e_sep.real

# ---------- the product wave solves the Cartesian equation ----------
amp_h, beta_h, coef_h = outgoing(ER, 0.0)
series = [1.0]
for j in range(80):
    term = (1 - beta_h[N1]) * series[j]
    term += E_half * series[j - 1] if (E_half := ER / 2) and j > 0 else 0.0
    term += F / 4 * series[j - 2] if j > 1 else 0.0
    series.append(-term / (j + 1)**2)


def product_wave(p):
    rad = np.linalg.norm(p)
    g = np.polynomial.polynomial.polyval(rad - p[2], series)
    return xi_functions(coef_h[:, N1], rad + p[2])[0] * g


scale = abs(xi_functions(coef_h[:, N1], 0.0)[0])
residual = 0.0
for p in np.array([[6.0, 2, -5], [9, 0, 4], [3, 5, -12]]):
    step = 0.01
    mid = product_wave(p)
    lap = sum(product_wave(p + d) + product_wave(p - d) - 2 * mid
              for d in step * np.eye(3)) / step**2
    pot = -1 / np.linalg.norm(p) + F * p[2]
    residual = max(residual, abs(-lap / 2 + (pot - ER) * mid) / scale)
assert residual < 1e-5, residual

# ---------- zeros and maxima of the resonant xi function ----------
edge_xi = (ER + np.sqrt(ER**2 + 4 * F * beta_h[N1])) / F
grid = np.linspace(0, np.sqrt(edge_xi), 3000)**2
u_res = xi_functions(coef_h[:, N1], grid)
cross = np.where(u_res[:-1] * u_res[1:] < 0)[0]
zeros = np.array([brentq(lambda t: xi_functions(coef_h[:, N1], t)[0],
                         grid[i], grid[i + 1]) for i in cross])
assert len(zeros) == N1
peaks = []
for i, c in enumerate(cross):
    end = cross[i + 1] if i + 1 < len(cross) else len(grid)
    peaks.append(grid[c + 1 + np.argmax(u_res[c + 1:end]**2)])
peaks = np.array(peaks)

# ---------- line shape at real energies against the complex width ---------
half = np.mean([abs(outgoing(ER + s * gamma / 2, 0.0)[0][N1])**2
                for s in (-1, 1)]) / abs(amp_h[N1])**2
assert abs(half - 0.5) < 0.05, half

# ---------- images with cores of growing strength ----------
rows, runs = [], []
for v0 in CORES:
    H = H0 + v0 * VC
    energy, vec = refine(H, vec, (vec @ H @ vec) / (vec @ vec))
    amp, beta, coef = outgoing(energy.real, v0)
    leak = 1 - share(outgoing(energy.real, v0, only=N1)[0])
    fill = (image(amp, coef, zeros).sum() / image(amp, coef, peaks).sum())
    minima = count_minima(image(amp, coef, grid))
    rows.append((v0, defect(0, v0), defect(1, v0), energy.real,
                 -2 * energy.imag, share(amp), leak, fill, minima))
    runs.append((energy.real, amp, beta, coef))

assert rows[0][5] > 0.8 and rows[0][8] == N1, rows[0]
assert rows[-1][5] < rows[0][5]
assert rows[-1][7] > 2 * rows[0][7], (rows[0][7], rows[-1][7])
assert rows[-1][6] > rows[1][6] > 1e-8

# off resonance, pure hydrogen
e_off = ER - 30 * gamma
amp_off, beta_off, coef_off = outgoing(e_off, 0.0)
assert share(amp_off) < 0.5
off_minima = count_minima(image(amp_off, coef_off, grid))

# total flux against the spherical resolvent
checks = []
for e, v0, amp in [(ER, 0.0, amp_h), (e_off, 0.0, amp_off),
                   (runs[-1][0], CORES[-1], runs[-1][1])]:
    channel_rate = np.pi * np.sum(abs(amp)**2)
    reference = spherical_rate(e, v0)
    checks.append((channel_rate, reference))
    assert abs(channel_rate / reference - 1) < 0.02, checks

# image must not depend on grid, number of channels or matching distance
coarse = outgoing(runs[-1][0], CORES[-1], nch=18, h=0.0125, vmax=24.0)
fine_img = image(runs[-1][1], runs[-1][3], grid)
change = np.max(abs(image(coarse[0], coarse[2], grid) - fine_img))
change /= fine_img.max()
assert change < 0.03, change

# ---------- report ----------
print(f"field F = {F:.2e} a.u. = {F * FIELD_SI / 100:.4g} V/cm")
print(f"detector distance L = {DIST_M * 1e6:.1f} um = {DIST:.5g} a0")
print(f"energy gained F*L = {F * DIST * HARTREE_EV:.1f} eV")
print(f"resonance n1={N1}, n2={N2}, n={N}")
print(f"E_r, separated equations = {ER:.8f} hartree")
print(f"E_r, spherical basis     = {e_sph.real:.8f} hartree")
print(f"width, separated = {gamma:.4e} hartree")
print(f"width, spherical = {-2 * e_sph.imag:.4e} hartree")
print(f"saddle energy -2 sqrt(F) = {-2 * np.sqrt(F):.6f} hartree")
print(f"channel flux at half width / peak = {half:.4f}")
print(f"Cartesian equation residual = {residual:.1e} hartree")
print(f"barrier-top charge E^2/(4F) = {ER**2 / (4 * F):.4f}")
print(f"outer turning point xi = {edge_xi:.2f} a0")
print("k, 1-beta_k (H), flux share: H, strongest core")
last_amp = runs[-1][1]
for k in range(7):
    sh = abs(amp_h[k])**2 / np.sum(abs(amp_h)**2)
    sc = abs(last_amp[k])**2 / np.sum(abs(last_amp)**2)
    print(f"  {k}  {1 - beta_h[k]:8.4f}  {sh:.5f}  {sc:.5f}")
print("ring: xi zero (a0), radius (um), next maximum xi (a0)")
for i in range(N1):
    rho = np.sqrt(zeros[i] * (zeros[i] + 2 * DIST)) * A0 * 1e6
    print(f"  {i + 1}  {zeros[i]:8.3f}  {rho:.4f}  {peaks[i]:8.3f}")
print("brightness (1/a0) at zero, next max: H; strongest core")
for i in range(N1):
    vals = []
    for run in (runs[0], runs[-1]):
        vals += list(image(run[1], run[3], [zeros[i], peaks[i]]))
    print(f"  {i + 1}  " + "  ".join(f"{b:.5f}" for b in vals))
print("V0 (hartree), s defect, p defect, E_r, width (hartree)")
for q in rows:
    print(f"  {q[0]:.2f} {q[1]:.4f} {q[2]:.4f} {q[3]:.7f} {q[4]:.3e}")
print("V0, n1 share, leakage, zeros/maxima brightness, minima")
for q in rows:
    print(f"  {q[0]:.2f} {q[5]:.4f} {q[6]:.5f} {q[7]:.4f} {q[8]}")
print(f"off resonance, H: E = {e_off:.7f} hartree")
print(f"  n1 share = {share(amp_off):.5f}, minima = {off_minima}")
print("total flux (a.u.): channels, spherical resolvent")
for name, c in zip(("H on", "H off", "core on"), checks):
    print(f"  {name:8s} {c[0]:.5e}  {c[1]:.5e}")
print(f"image change with coarser numerics = {change:.2e}")
print("every check passed")
```

Running it gives:

```
field F = 1.50e-04 a.u. = 7.713e+05 V/cm
detector distance L = 10.0 um = 1.8897e+05 a0
energy gained F*L = 771.3 eV
resonance n1=5, n2=0, n=6
E_r, separated equations = -0.00798272 hartree
E_r, spherical basis     = -0.00798272 hartree
width, separated = 1.6320e-05 hartree
width, spherical = 1.6320e-05 hartree
saddle energy -2 sqrt(F) = -0.024495 hartree
channel flux at half width / peak = 0.5003
Cartesian equation residual = 2.1e-08 hartree
barrier-top charge E^2/(4F) = 0.1062
outer turning point xi = 114.05 a0
k, 1-beta_k (H), flux share: H, strongest core
  0    0.9327  0.00504  0.07537
  1    0.7846  0.00247  0.05492
  2    0.6203  0.00048  0.01262
  3    0.4431  0.00012  0.09017
  4    0.2549  0.00226  0.74675
  5    0.0570  0.98963  0.02016
  6   -0.1495  0.00000  0.00000
ring: xi zero (a0), radius (um), next maximum xi (a0)
  1     1.535  0.0403     3.920
  2     8.170  0.0930    13.323
  3    20.498  0.1473    28.836
  4    39.548  0.2046    52.204
  5    68.459  0.2692    91.963
brightness (1/a0) at zero, next max: H; strongest core
  1  0.00030  0.03603  0.02297  0.01297
  2  0.00026  0.01478  0.00891  0.02767
  3  0.00026  0.01539  0.01709  0.00164
  4  0.00010  0.01037  0.01151  0.00136
  5  0.00001  0.01233  0.00710  0.00286
V0 (hartree), s defect, p defect, E_r, width (hartree)
  0.00 -0.0000 0.0000 -0.0079827 1.632e-05
  0.05 0.0113 0.0106 -0.0080124 1.537e-05
  0.20 0.0447 0.0428 -0.0081030 2.000e-05
  0.40 0.0878 0.0866 -0.0082271 4.423e-05
  0.80 0.1703 0.1751 -0.0084836 1.573e-04
V0, n1 share, leakage, zeros/maxima brightness, minima
  0.00 0.9896 0.00000 0.0105 5
  0.05 0.9547 0.03557 0.0368 5
  0.20 0.5471 0.44799 0.3689 5
  0.40 0.1651 0.83393 0.9379 5
  0.80 0.0202 0.98003 1.4531 4
off resonance, H: E = -0.0084723 hartree
  n1 share = 0.00525, minima = 3
total flux (a.u.): channels, spherical resolvent
  H on     6.54027e+02  6.53362e+02
  H off    6.99883e+00  6.98773e+00
  core on  3.51717e+01  3.51156e+01
image change with coarser numerics = 3.86e-04
every check passed
```
